# Standard driving force for converting alumina to aluminium fluoride with HF: test program

```python
"""
Result under test: for Al2O3(s) + 6 HF(g) -> 2 AlF3(s) + 3 H2O(g), constant
standard enthalpy dH and entropy dS give dG = dH - T*dS, which changes sign at
T_star = dH/dS, near 1090 K. At gas pressures p_hf and p_w the crossover is
dH/(dS - kB*ln Q), Q = (p_w/p0)^3/(p_hf/p0)^6, with p0 = 1 bar.
Energies are in eV per Al2O3 formula unit, temperatures in K.
Formation enthalpies and entropies are tabulated 298.15 K inputs.
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

kB = sc.k / sc.e
T0 = 298.15
p0 = 1e5
torr = sc.torr
J_MOL = 1 / (sc.N_A * sc.e)          # J/mol -> eV per particle
names = ["Al2O3(s)", "HF(g)", "AlF3(s)", "H2O(g)"]
H = np.array([-1675.7, -273.30, -1510.4, -241.826]) * 1e3 * J_MOL
S = np.array([50.92, 173.779, 66.5, 188.835]) * J_MOL

# Stoichiometry from conservation of Al, O, H, F
elements = sp.Matrix([[2, 0, 1, 0], [3, 0, 0, 1], [0, 1, 0, 2], [0, 1, 3, 0]])
null = elements.nullspace()
assert len(null) == 1
nu = np.array([float(-v / null[0][0]) for v in null[0]])
assert np.allclose(nu, [-1, -6, 2, 3])

dH, dS = nu @ H, nu @ S
T_star = dH / dS
assert dH < 0 and dS < 0 and abs(T_star - 1090) < 10


# Molecular and solid models, used to check entropies and heat capacities
def s_trans(mass_u, T):
    m = mass_u * sc.atomic_mass
    volume = sc.k * T / p0
    return kB * (2.5 + np.log((2*np.pi*m*sc.k*T / sc.h**2)**1.5 * volume))


def s_vib(theta, T):
    x = theta / T
    return kB * (x / np.expm1(x) - np.log(-np.expm1(-x)))


def c_vib(theta, T):
    x = theta / T
    return kB * x**2 * np.exp(-x) / np.expm1(-x)**2


m_H, m_O, m_F = 1.008, 15.999, 18.998
to_kelvin = sc.h * sc.c * 100 / sc.k
vib_hf = np.array([3960.0]) * to_kelvin
vib_w = np.array([1595.0, 3657.0, 3756.0]) * to_kelvin
r_hf, r_oh, angle = 0.917, 0.958, np.radians(104.5)
I_hf = m_H*m_F/(m_H+m_F) * sc.atomic_mass * (r_hf*1e-10)**2
theta_hf = sc.hbar**2 / (2 * I_hf * sc.k)

xyz = np.array([[0, 0, 0],
                [r_oh*np.sin(angle/2), r_oh*np.cos(angle/2), 0],
                [-r_oh*np.sin(angle/2), r_oh*np.cos(angle/2), 0]]) * 1e-10
masses = np.array([m_O, m_H, m_H]) * sc.atomic_mass
xyz = xyz - masses @ xyz / masses.sum()
inertia = sum(m*(np.dot(r, r)*np.eye(3) - np.outer(r, r))
              for m, r in zip(masses, xyz))
theta_w = sc.hbar**2 / (2 * np.linalg.eigvalsh(inertia) * sc.k)


def s_hf(T):
    J = np.arange(80)
    level = theta_hf * J * (J + 1)
    weight = (2*J + 1) * np.exp(-level / T)
    q = weight.sum()
    rot = kB * (np.log(q) + (weight @ level) / (q * T))
    return s_trans(m_H + m_F, T) + rot + s_vib(vib_hf, T).sum()


def s_w(T):
    q = np.sqrt(np.pi * T**3 / np.prod(theta_w)) / 2
    rot = kB * (1.5 + np.log(q))
    return s_trans(2*m_H + m_O, T) + rot + s_vib(vib_w, T).sum()


# Bond lengths and harmonic levels are approximate: allow 0.5 J/(mol K)
assert abs(s_hf(T0) - S[1]) < 0.5 * J_MOL
assert abs(s_w(T0) - S[3]) < 0.5 * J_MOL
trans_part = nu[1]*s_trans(m_H+m_F, T0) + nu[3]*s_trans(2*m_H+m_O, T0)
gas_part = nu[1]*S[1] + nu[3]*S[3]
solid_part = nu[0]*S[0] + nu[2]*S[2]
assert solid_part > 0 and abs(trans_part) > 0.9 * abs(gas_part)


# Total Gibbs energy of a batch at fixed total pressure, from its definition
def batch_gibbs(extent, T, n_hf, n_w, pressure):
    n = np.array([10.0, n_hf, 10.0, n_w]) + nu * extent
    gas = n[[1, 3]]
    mixing = gas @ np.log(gas / gas.sum() * pressure / p0)
    return n @ (H - T * S) + kB * T * mixing


def reaction_slope(T, p_hf, p_w):
    scale = 1000 / (p_hf + p_w)
    step = 1e-3
    args = (T, p_hf*scale, p_w*scale, p_hf + p_w)
    return (batch_gibbs(step, *args) - batch_gibbs(-step, *args)) / (2*step)


root_standard = brentq(lambda T: reaction_slope(T, p0, p0), 300, 2000)
assert abs(root_standard - T_star) < 0.01
assert reaction_slope(T_star-50, p0, p0) < 0 < reaction_slope(T_star+50, p0, p0)

# Process conditions: rough typical values
T_run, p_hf, p_w = 570.0, 0.1*torr, 0.01*torr
lnQ = 3*np.log(p_w/p0) - 6*np.log(p_hf/p0)
dG_std = dH - T_run*dS
dG_run = dG_std + kB*T_run*lnQ
T_process = dH / (dS - kB*lnQ)
assert abs(reaction_slope(T_run, p_hf, p_w) - dG_run) < 1e-5
root_process = brentq(lambda T: reaction_slope(T, p_hf, p_w), 300, 2000)
assert abs(root_process - T_process) < 0.01 and T_process < T_star
water_limit = p0 * np.exp((-dG_std/(kB*T_run) + 6*np.log(p_hf/p0)) / 3)
assert abs(reaction_slope(T_run, p_hf, water_limit)) < 1e-4

# Pure HF over excess alumina at T_star and 1 bar total pressure
best = minimize_scalar(lambda e: batch_gibbs(e, T_star, 6.0, 0.0, p0),
                       bounds=(1e-6, 1-1e-6), method="bounded",
                       options={"xatol": 1e-10})
x_hf = (6 - 6*best.x) / (6 - 3*best.x)
assert abs(x_hf - (np.sqrt(5)-1)/2) < 1e-5

# Heat capacities: Einstein solids matched to rough 298 K values
cp_solid = np.array([79.0, 75.0]) * J_MOL
modes = np.array([15, 12])
theta_s = [brentq(lambda th: n*c_vib(th, T0) - c, 100, 2000)
           for n, c in zip(modes, cp_solid)]


def delta_cp(T):
    cp = np.array([modes[0]*c_vib(theta_s[0], T),
                   3.5*kB + c_vib(vib_hf, T).sum(),
                   modes[1]*c_vib(theta_s[1], T),
                   4*kB + c_vib(vib_w, T).sum()])
    return nu @ cp


def model_delta_s(T):
    return nu @ np.array([modes[0]*s_vib(theta_s[0], T), s_hf(T),
                          modes[1]*s_vib(theta_s[1], T), s_w(T)])


def corrected_dG(T):
    return dH - T*dS + quad(lambda t: delta_cp(t)*(1 - T/t), T0, T)[0]


s_ref = model_delta_s(T0)
for T in (T_run, T_star):
    by_entropy = dH - T0*dS - quad(
        lambda t: dS + model_delta_s(t) - s_ref, T0, T)[0]
    assert abs(by_entropy - corrected_dG(T)) < 1e-3
T_corrected = brentq(corrected_dG, 600, 1600)
assert abs(T_corrected - T_star) < 50

# Other neglected effects, from rough input values
latent, T_transition = 0.006, 730.0
shift_transition = 2*latent*(T_star/T_transition - 1) / abs(dS)
shift_hf = 6*0.01 / abs(dS)
film_excess = 0.3
shift_film = film_excess / abs(dS)
H_sub, S_sub = 3.1, 2.2e-3


def vapour_torr(T):
    return p0/torr * np.exp(-(H_sub - T*S_sub)/(kB*T))


print("Tabulated inputs at 298.15 K")
for name, h, s in zip(names, H, S):
    print(f"{name}: H = {h:.4f} eV, S = {1e3*s:.4f} meV/K")
print("Coefficients (same order):", nu.astype(int))
print(f"Boltzmann constant = {1e3*kB:.6f} meV/K")
print(f"Standard pressure = {p0/torr:.2f} Torr")
print(f"Reaction enthalpy = {dH:.4f} eV = {dH/J_MOL/1e3:.1f} kJ/mol")
print(f"Reaction entropy = {1e3*dS:.4f} meV/K")
print(f"  gas part = {1e3*gas_part:.4f} meV/K")
print(f"  translational part of gas = {1e3*trans_part:.4f} meV/K")
print(f"  solid part = {1e3*solid_part:.4f} meV/K")
print(f"Model entropy HF = {1e3*s_hf(T0):.4f} meV/K")
print(f"Model entropy H2O = {1e3*s_w(T0):.4f} meV/K")
print(f"Standard crossover = {T_star:.1f} K = {T_star-273.15:.0f} deg C")
print(f"HF fraction at crossover, 1 bar total = {x_hf:.4f}")
print(f"H2O fraction at crossover, 1 bar total = {1-x_hf:.4f}")
print("Process example (rough typical conditions)")
print(f"Temperature = {T_run:.0f} K")
print(f"HF pressure = {p_hf/torr:.2f} Torr")
print(f"Water pressure = {p_w/torr:.2f} Torr")
print(f"ln Q = {lnQ:.3f}")
print(f"Standard dG at process temperature = {dG_std:.3f} eV")
print(f"Actual dG at process pressures = {dG_run:.3f} eV")
print(f"Crossover at process pressures = {T_process:.1f} K")
print(f"Water pressure that halts conversion = {water_limit/torr:.1f} Torr")
print("Neglected effects")
print(f"Rough Cp Al2O3, AlF3 = {1e3*cp_solid[0]:.2f}, "
      f"{1e3*cp_solid[1]:.2f} meV/K")
print(f"Einstein temperatures = {theta_s[0]:.0f}, {theta_s[1]:.0f} K")
print(f"Delta Cp at 298.15 K = {1e3*delta_cp(T0):.3f} meV/K")
print(f"Delta Cp at crossover = {1e3*delta_cp(T_star):.3f} meV/K")
print(f"Crossover with heat capacities = {T_corrected:.1f} K")
print(f"Shift from heat capacities = {T_corrected-T_star:.1f} K")
print(f"AlF3 transition input = {latent:.3f} eV at {T_transition:.0f} K")
print(f"Shift from AlF3 transition = {shift_transition:.1f} K")
print(f"Shift per 0.01 eV in HF enthalpy = {shift_hf:.1f} K")
print(f"Amorphous film excess input = {film_excess:.1f} eV")
print(f"Shift from film excess enthalpy = {shift_film:.0f} K")
print(f"AlF3 sublimation inputs = {H_sub:.1f} eV, {1e3*S_sub:.1f} meV/K")
for T in (T_run, T_process, T_star):
    print(f"AlF3 vapour pressure at {T:.0f} K = {vapour_torr(T):.0e} Torr")
print("tests ok")
```

Output:

```
Tabulated inputs at 298.15 K
Al2O3(s): H = -17.3674 eV, S = 0.5277 meV/K
HF(g): H = -2.8326 eV, S = 1.8011 meV/K
AlF3(s): H = -15.6542 eV, S = 0.6892 meV/K
H2O(g): H = -2.5063 eV, S = 1.9571 meV/K
Coefficients (same order): [-1 -6  2  3]
Boltzmann constant = 0.086173 meV/K
Standard pressure = 750.06 Torr
Reaction enthalpy = -4.4647 eV = -430.8 kJ/mol
Reaction entropy = -4.0844 meV/K
  gas part = -4.9351 meV/K
  translational part of gas = -4.5871 meV/K
  solid part = 0.8507 meV/K
Model entropy HF = 1.7991 meV/K
Model entropy H2O = 1.9555 meV/K
Standard crossover = 1093.1 K = 820 deg C
HF fraction at crossover, 1 bar total = 0.6180
H2O fraction at crossover, 1 bar total = 0.3820
Process example (rough typical conditions)
Temperature = 570 K
HF pressure = 0.10 Torr
Water pressure = 0.01 Torr
ln Q = 19.860
Standard dG at process temperature = -2.137 eV
Actual dG at process pressures = -1.161 eV
Crossover at process pressures = 770.3 K
Water pressure that halts conversion = 26.4 Torr
Neglected effects
Rough Cp Al2O3, AlF3 = 0.82, 0.78 meV/K
Einstein temperatures = 714, 560 K
Delta Cp at 298.15 K = -0.033 meV/K
Delta Cp at crossover = 0.199 meV/K
Crossover with heat capacities = 1100.8 K
Shift from heat capacities = 7.7 K
AlF3 transition input = 0.006 eV at 730 K
Shift from AlF3 transition = 1.5 K
Shift per 0.01 eV in HF enthalpy = 14.7 K
Amorphous film excess input = 0.3 eV
Shift from film excess enthalpy = 73 K
AlF3 sublimation inputs = 3.1 eV, 2.2 meV/K
AlF3 vapour pressure at 570 K = 4e-14 Torr
AlF3 vapour pressure at 770 K = 5e-07 Torr
AlF3 vapour pressure at 1093 K = 5e-01 Torr
tests ok
```
